**Average thickness and clearing depth of sparse nuclei**

Hemispherical nuclei of radius `R` covering a fraction `theta` of a surface have average thickness `t = 2*theta*R/3`, but an isotropic etch clears them only at depth `R`. The etch depth `d` is the thickness lost by a flat film of the same material. The program builds nuclei from voxels, computes each voxel's distance to the gas, and asserts the average thickness, the volume and coverage left at three depths, and the clearing depth. It applies the same distance method to caps with contact angles of 60° and 120° and to three overlapping hemispheres. The clearing depth of 2 nm for the 120° cap assumes that the remnant stays in place after etching from the side has removed its whole base, at a depth of 1.73 nm. Further assertions compare the average for overlapping nuclei with random placement at 30 % coverage, the steady-nucleation results with random birth times, and the closed form for curvature-enhanced etching with quadrature. For `R` = 2 nm and `theta` = 0.01 the output gives `t` = 0.0133 nm and a clearing depth of 2 nm, with 1.97 nm from voxels of edge 0.04 nm. Etching by `t` removes 1.99 % of the volume and no nucleus. The output also shows that a strong dependence of etch rate on curvature can bring the required depth below `t`, so equal etch depth on curved and flat surfaces is a necessary condition of the 2 nm result.

## Program and output

```python
"""
Result under test: equal hemispherical nuclei of radius R covering a fraction
theta of a nongrowth surface have average thickness 2*theta*R/3, but an
isotropic etch clears them only at depth R.

Symbols: R nucleus radius (nm); theta covered area fraction; d etch depth,
measured as the loss of a flat film (nm); t average thickness (nm).
Isotropic etching removes every point whose distance to gas is at most d.
The substrate is inert. Material inputs are rough values in the TiO2 regime.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import distance_transform_edt
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import exp1

R = 2.0                    # nm
theta = 0.01
film = 10.0                # nm, wanted film before etching
etch_per_cycle = 0.1       # nm
temperature = 440.0        # K
surface_energy = 1.0       # J/m2
density = 3.8              # g/cm3
molar_mass = 79.87         # g/mol, TiO2


def average_thickness(coverage, radius):
    return 2 * coverage * radius / 3


def volume_left(d, radius):
    return max(0.0, 1 - d / radius) ** 3


def coverage_left(d, radius):
    return max(0.0, 1 - d / radius) ** 2


def cap_clearing_depth(projected_radius, angle_deg):
    angle = np.radians(angle_deg)
    if angle_deg <= 90:
        return projected_radius / np.sin(angle) * (1 - np.cos(angle))
    return projected_radius


def distance_map(balls, half_width, height, step):
    """Distance to gas inside a union of balls cut by the plane z = 0."""
    m = int(round(half_width / step))
    side = (np.arange(-m, m) + 0.5) * step
    up = (np.arange(int(round(height / step))) + 0.5) * step
    x, y, z = np.meshgrid(side, side, up, indexing="ij", sparse=True)
    solid = np.zeros((side.size, side.size, up.size), dtype=bool)
    for cx, cy, cz, radius in balls:
        solid |= (x-cx)**2 + (y-cy)**2 + (z-cz)**2 < radius**2
    return distance_transform_edt(solid, sampling=step)


# --- one hemisphere: volume, coverage and clearing depth from voxels ---
step = 0.04
depth_map = distance_map([(0, 0, 0, R)], 2.2, 2.2, step)
solid_voxels = np.count_nonzero(depth_map > 0)
cell_area = np.pi * R**2 / theta
t = average_thickness(theta, R)
t_voxel = solid_voxels * step**3 / cell_area
assert abs(t_voxel / t - 1) < 0.01
clear_voxel = depth_map.max()
# The voxel surface is uncertain by about one voxel.
assert abs(clear_voxel - R) < 1.5 * step
base_voxels = np.count_nonzero(depth_map.max(axis=2) > 0)
for d in (R / 4, R / 3, R / 2):
    left = depth_map > d
    volume_ratio = np.count_nonzero(left) / solid_voxels
    area_ratio = np.count_nonzero(left.any(axis=2)) / base_voxels
    assert abs(volume_ratio - volume_left(d, R)) < 0.015
    assert abs(area_ratio - coverage_left(d, R)) < 0.025
half_volume_voxel = np.count_nonzero(depth_map > R / 2) / solid_voxels

# --- spherical caps with other contact angles, same projected radius ---
for angle_deg in (60, 120):
    angle = np.radians(angle_deg)
    rho = R / np.sin(angle) if angle_deg < 90 else R
    cap = distance_map([(0, 0, -rho * np.cos(angle), rho)], 2.2, 3.2, step)
    assert abs(cap.max() - cap_clearing_depth(R, angle_deg)) < 1.5 * step

# --- three overlapping hemispheres still clear at R ---
coarse = 0.05
cluster = [(-0.75, -0.45, 0, R), (0.75, -0.45, 0, R), (0, 0.85, 0, R)]
cluster_clear = distance_map(cluster, 3.2, 2.2, coarse).max()
assert abs(cluster_clear - R) < 1.5 * coarse


# --- random overlapping centres: average height ---
def random_average(coverage, radius):
    x = -np.log(1 - coverage)
    return radius * quad(lambda u: 1 - np.exp(-x * (1 - u*u)), 0, 1)[0]


rng = np.random.default_rng(7)
box = 1000.0
crowded = 0.30
count = int(round(-np.log(1 - crowded) * box**2 / (np.pi * R**2)))
tree = cKDTree(rng.random((count, 2)) * box, boxsize=box)
distance, _ = tree.query(rng.random((400000, 2)) * box,
                         distance_upper_bound=R)
heights = np.zeros(distance.size)
hit = distance < R
heights[hit] = np.sqrt(R**2 - distance[hit]**2)
# Sampling noise is about 0.3 percent.
assert abs(heights.mean() / random_average(crowded, R) - 1) < 0.015
t_random = random_average(theta, R)

# --- steady nucleation: random birth times, constant radial growth ---
radii = R * (1 - rng.random(200000))
t_spread_sim = theta * (2/3) * np.sum(radii**3) / np.sum(radii**2)
t_spread = theta * R / 2
assert abs(t_spread_sim / t_spread - 1) < 0.01
survivors_half = np.mean(radii > R / 2)
assert abs(survivors_half - 0.5) < 0.01

# --- discreteness and curvature-enhanced etching ---
unit_volume = molar_mass / (const.N_A * density) * 1e21      # nm3
units_per_nucleus = (2 * np.pi * R**3 / 3) / unit_volume
one_unit_radius = (3 * unit_volume / (2 * np.pi)) ** (1/3)
capillary_energy = (2 * surface_energy * unit_volume * 1e-27
                    / (R * 1e-9) / const.e)                  # eV
thermal_energy = const.k * temperature / const.e             # eV
capillary_length = capillary_energy / thermal_energy * R     # nm


def enhanced_depth(alpha):
    """Flat-film depth if alpha*2*gamma*Omega/r lowers the etch barrier."""
    length = alpha * capillary_length
    return R * np.exp(-length / R) - length * exp1(length / R)


for alpha in (0.1, 0.5, 1.0):
    numeric = quad(lambda r: np.exp(-alpha * capillary_length / r),
                   0, R, epsabs=1e-12)[0]
    assert abs(numeric / enhanced_depth(alpha) - 1) < 1e-6
alpha_equal = brentq(lambda a: enhanced_depth(a) - t, 0.01, 1.0)

# --- worked numbers ---
nuclei_density = theta / (np.pi * R**2)                      # per nm2
selectivity = (film - t) / (film + t)
cycles = int(np.ceil(round(R / etch_per_cycle, 9)))
big_R, small_theta = 10 * R, theta / 10

print(f"nucleus radius: {R:.1f} nm")
print(f"covered fraction: {100*theta:.1f} %")
print(f"nucleus density: {nuclei_density*1e14:.2e} cm^-2")
print(f"area per nucleus: {cell_area:.0f} nm2")
print(f"volume of one nucleus: {2*np.pi*R**3/3:.2f} nm3")
print(f"average thickness, formula: {t:.5f} nm")
print(f"average thickness, voxels: {t_voxel:.5f} nm")
print(f"clearing depth, formula: {R:.2f} nm")
print(f"clearing depth, voxels: {clear_voxel:.2f} nm")
print(f"voxel edge: {step:.2f} nm")
print(f"clearing depth / average thickness: {R/t:.0f}")
print(f"exposed deposit area / substrate area: {2*theta:.3f}")
print("state after etching (all nuclei present until radius is 0):")
for d in (t, etch_per_cycle, R / 2, 0.95 * R, R):
    print(f" depth {d:.4f} nm: radius {R-d:.4f} nm, "
          f"volume left {100*volume_left(d, R):.3f} %, "
          f"coverage {100*theta*coverage_left(d, R):.4f} %")
print(f"volume removed at depth t: {100*(1-volume_left(t, R)):.2f} %")
print(f"volume left at half depth, voxels: {100*half_volume_voxel:.2f} %")
print(f"larger nuclei: radius {big_R:.0f} nm, "
      f"coverage {100*small_theta:.1f} %")
print(f" their average thickness: "
      f"{average_thickness(small_theta, big_R):.5f} nm")
print(f" their clearing depth: {big_R:.0f} nm")
print(f"wanted film before etch: {film:.1f} nm")
print(f"selectivity (film-t)/(film+t): {selectivity:.4f}")
print(f"etch per cycle (rough): {etch_per_cycle:.2f} nm")
print(f"average thickness in cycles: {t/etch_per_cycle:.2f}")
print(f"cycles to clear: {cycles}")
print(f"wanted film after clearing: {film-R:.1f} nm")
print(f"cap 60 deg, same projected radius, clearing depth: "
      f"{cap_clearing_depth(R, 60):.2f} nm")
print(f"cap 120 deg, same projected radius, clearing depth: "
      f"{cap_clearing_depth(R, 120):.2f} nm")
print(f"overlapping cluster, clearing depth, voxels: "
      f"{cluster_clear:.2f} nm")
print(f"average thickness with random overlap: {t_random:.5f} nm")
print(f"relative change by overlap: {100*(t_random/t-1):.2f} %")
print(f"steady nucleation, average thickness: {t_spread:.5f} nm")
print(f" nuclei left at half depth: {100*survivors_half:.1f} %")
print(f"temperature (rough): {temperature:.0f} K")
print(f"surface energy (rough): {surface_energy:.1f} J/m2")
print(f"density (rough): {density:.1f} g/cm3")
print(f"volume per TiO2 unit: {unit_volume:.4f} nm3")
print(f"TiO2 units per nucleus: {units_per_nucleus:.0f}")
print(f"hemisphere radius of one unit: {one_unit_radius:.2f} nm")
print(f"capillary energy per unit at R: {capillary_energy:.3f} eV")
print(f"thermal energy kT: {thermal_energy:.4f} eV")
print(f"capillary length L: {capillary_length:.1f} nm")
for alpha in (0.1, 1.0):
    print(f"curvature-enhanced depth, alpha {alpha:.1f}: "
          f"{enhanced_depth(alpha):.5f} nm")
print(f"alpha where that depth equals t: {alpha_equal:.2f}")
print("no test failed")
```

Running it gives:

```
nucleus radius: 2.0 nm
covered fraction: 1.0 %
nucleus density: 7.96e+10 cm^-2
area per nucleus: 1257 nm2
volume of one nucleus: 16.76 nm3
average thickness, formula: 0.01333 nm
average thickness, voxels: 0.01334 nm
clearing depth, formula: 2.00 nm
clearing depth, voxels: 1.97 nm
voxel edge: 0.04 nm
clearing depth / average thickness: 150
exposed deposit area / substrate area: 0.020
state after etching (all nuclei present until radius is 0):
 depth 0.0133 nm: radius 1.9867 nm, volume left 98.013 %, coverage 0.9867 %
 depth 0.1000 nm: radius 1.9000 nm, volume left 85.737 %, coverage 0.9025 %
 depth 1.0000 nm: radius 1.0000 nm, volume left 12.500 %, coverage 0.2500 %
 depth 1.9000 nm: radius 0.1000 nm, volume left 0.013 %, coverage 0.0025 %
 depth 2.0000 nm: radius 0.0000 nm, volume left 0.000 %, coverage 0.0000 %
volume removed at depth t: 1.99 %
volume left at half depth, voxels: 12.62 %
larger nuclei: radius 20 nm, coverage 0.1 %
 their average thickness: 0.01333 nm
 their clearing depth: 20 nm
wanted film before etch: 10.0 nm
selectivity (film-t)/(film+t): 0.9973
etch per cycle (rough): 0.10 nm
average thickness in cycles: 0.13
cycles to clear: 20
wanted film after clearing: 8.0 nm
cap 60 deg, same projected radius, clearing depth: 1.15 nm
cap 120 deg, same projected radius, clearing depth: 2.00 nm
overlapping cluster, clearing depth, voxels: 1.97 nm
average thickness with random overlap: 0.01335 nm
relative change by overlap: 0.10 %
steady nucleation, average thickness: 0.01000 nm
 nuclei left at half depth: 49.9 %
temperature (rough): 440 K
surface energy (rough): 1.0 J/m2
density (rough): 3.8 g/cm3
volume per TiO2 unit: 0.0349 nm3
TiO2 units per nucleus: 480
hemisphere radius of one unit: 0.26 nm
capillary energy per unit at R: 0.218 eV
thermal energy kT: 0.0379 eV
capillary length L: 11.5 nm
curvature-enhanced depth, alpha 0.1: 0.57612 nm
curvature-enhanced depth, alpha 1.0: 0.00085 nm
alpha where that depth equals t: 0.59
no test failed
```
